# Phonon momentum relaxation by the strain fields of parallel edge dislocations: a numerical check

```python
"""
Result under test: momentum-relaxation rate of a scalar phonon scattered by
parallel edge dislocations with evenly spread in-plane Burgers directions,
  1/tau = N b^2 g^2 kap^2 w/4 * (cos^4 t/sin^2 t + sin^2 t/2).
N: lines per area; b: Burgers length; g: Grueneisen parameter;
kap = (1-2 nu)/(1-nu), nu: Poisson ratio; w = c k: angular frequency;
t: angle between wavevector and lines; phi: in-plane scattering angle.
Local stiffness is c^2 (1+eta), eta = -2 g D, D: dilatation.
Left out: the phase b k from the extra crystal length b on one side of a line.
It opposes the strain phase for g > 0; at g = 1 and nu = 0.2 including it would
more than double the mean rate.
Tests use c = b = g = 1; the example uses SI inside and prints usual units.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import jv, jvp, hankel1, h1vp

# ---------- strain of an edge dislocation from its displacement ----------
x, y = sp.symbols("x y", real=True)
nu_s = sp.Symbol("nu", positive=True)
r2 = x**2 + y**2
ux = (sp.atan(y / x) + x * y / (2 * (1 - nu_s) * r2)) / (2 * sp.pi)
uy = -((1 - 2 * nu_s) * sp.log(r2) / (4 * (1 - nu_s))
       + (x**2 - y**2) / (4 * (1 - nu_s) * r2)) / (2 * sp.pi)
dil_s = sp.simplify(sp.diff(ux, x) + sp.diff(uy, y))
for u, s in ((ux, x), (uy, y)):
    balance = ((1 - 2 * nu_s) * (sp.diff(u, x, 2) + sp.diff(u, y, 2))
               + sp.diff(dil_s, s))
    assert sp.simplify(balance) == 0
kap_s = (1 - 2 * nu_s) / (1 - nu_s)
assert sp.simplify(dil_s + kap_s * y / (2 * sp.pi * r2)) == 0

nu = 0.2
kap = (1 - 2 * nu) / (1 - nu)
grad = [[sp.lambdify((x, y), sp.simplify(sp.diff(u, s).subs(nu_s, sp.Rational(1, 5))))
         for s in (x, y)] for u in (ux, uy)]
dilatation = sp.lambdify((x, y), dil_s.subs(nu_s, sp.Rational(1, 5)))
ring = (np.arange(400) + 0.5) * 2 * np.pi / 400
cr, sr = np.cos(ring), np.sin(ring)
closure = [np.mean(-g[0](cr, sr) * sr + g[1](cr, sr) * cr) * 2 * np.pi for g in grad]
assert abs(closure[0] - 1) < 1e-10 and abs(closure[1]) < 1e-10

# ---------- Born rate per line density, any stiffness disturbance ----------
def born_rate(k, polar, power, n=64):
    """power(phi) = squared Fourier amplitude of eta at the momentum transfer."""
    phi = (np.arange(n) + 0.5) * 2 * np.pi / n
    vertex = np.cos(polar)**2 + np.sin(polar)**2 * np.cos(phi)
    values = np.array([power(p) for p in phi])
    return k**3 / (8 * np.pi) * np.sum(vertex**2 * values * (1 - np.cos(phi))) * 2 * np.pi / n

def closed_rate(k, polar):
    s2, c2 = np.sin(polar)**2, np.cos(polar)**2
    return kap**2 * k / 4 * (c2**2 / s2 + s2 / 2)

# Exact partial waves for a cylinder check the golden rule and its vertex.
def transport_width(k_perp, coeff, m):
    phi = (np.arange(256) + 0.5) * 2 * np.pi / 256
    wave = np.exp(1j * np.outer(phi, m)) @ coeff
    return 2 / (np.pi * k_perp) * np.mean(abs(wave)**2 * (1 - np.cos(phi))) * 2 * np.pi

def exact_cylinder_rate(k, polar, eta, radius):
    m = np.arange(-12, 13)
    kp, kz = k * np.sin(polar), k * np.cos(polar)
    ki = np.sqrt(k**2 / (1 + eta) - kz**2)
    a, ai = kp * radius, ki * radius
    top = kp * jvp(m, a) * jv(m, ai) - (1 + eta) * ki * jvp(m, ai) * jv(m, a)
    low = kp * h1vp(m, a) * jv(m, ai) - (1 + eta) * ki * jvp(m, ai) * hankel1(m, a)
    return np.sin(polar) * transport_width(kp, -top / low, m)

cyl_error = 0.0
for polar in (np.pi / 2, 1.0, 0.7):
    eta, radius, k = 1e-3, 1.0, 1.3
    def cylinder_power(phi):
        q = 2 * k * np.sin(polar) * np.sin(phi / 2)
        return (eta * 2 * np.pi * radius * jv(1, q * radius) / q)**2
    ratio = born_rate(k, polar, cylinder_power) / exact_cylinder_rate(k, polar, eta, radius)
    cyl_error = max(cyl_error, abs(ratio - 1))
assert cyl_error < 1e-2   # remaining difference is higher order in eta

# ---------- dislocation rate from real-space Fourier integrals ----------
nodes, weights = np.polynomial.legendre.leggauss(700)
rad, rad_w = 200 * (nodes + 1), 200 * weights
ang = (np.arange(800) + 0.5) * 2 * np.pi / 800
damp = 0.06
# Two damping strengths are combined to remove the linear damping error.
rad_factor = rad_w * (2 * np.exp(-damp * rad) - np.exp(-2 * damp * rad))

def strain_amplitude(qx, qy):
    q = np.hypot(qx, qy)
    r = rad[:, None] / q
    px, py = r * np.cos(ang), r * np.sin(ang)
    integrand = dilatation(px, py) * np.sin(qx * px + qy * py) * r
    return np.sum(rad_factor * integrand.sum(axis=1)) / q * 2 * np.pi / len(ang)

burgers_axes = np.arange(3) * np.pi / 3
num_error = 0.0
numeric = []
for k, polar in ((1.0, np.pi / 2), (2.5, 0.95)):
    kp = k * np.sin(polar)
    def dislocation_power(phi):
        qx, qy = kp * (np.cos(phi) - 1), kp * np.sin(phi)
        amps = [strain_amplitude(qx * np.cos(p) + qy * np.sin(p),
                                 -qx * np.sin(p) + qy * np.cos(p)) for p in burgers_axes]
        return 4 * np.mean(np.square(amps))
    value = born_rate(k, polar, dislocation_power, n=8)
    numeric.append(value)
    num_error = max(num_error, abs(value / closed_rate(k, polar) - 1))
assert num_error < 5e-3   # finite damping leaves about one part in a thousand

# ---------- in-plane cosine as eigenfunction of the collision operator ----------
def collision_on_cosine(alpha, axes, polar, n=240):
    phi = (np.arange(n) + 0.5) * 2 * np.pi / n
    kp = np.sin(polar)
    qx = kp * (np.cos(alpha + phi) - np.cos(alpha))
    qy = kp * (np.sin(alpha + phi) - np.sin(alpha))
    q2 = qx**2 + qy**2
    power = np.mean([(-qx * np.sin(p) + qy * np.cos(p))**2 for p in axes], axis=0)
    power = 4 * kap**2 * power / q2**2
    vertex = np.cos(polar)**2 + kp**2 * np.cos(phi)
    change = np.cos(alpha) - np.cos(alpha + phi)
    return np.sum(vertex**2 * power * change) * 2 * np.pi / n / (8 * np.pi)

for polar in (np.pi / 2, 0.8):
    for alpha in (0.0, 0.4, 1.0, 2.2):
        got = collision_on_cosine(alpha, burgers_axes, polar) / np.cos(alpha)
        assert abs(got / closed_rate(1.0, polar) - 1) < 1e-8
single = [collision_on_cosine(a, [0.0], np.pi / 2) / np.cos(a) for a in (0.0, 1.0)]
assert abs(single[0] - single[1]) > 0.1 * closed_rate(1.0, np.pi / 2)

# ---------- total rate diverges in the forward direction ----------
def unweighted(cut):
    return quad(lambda p: np.cos(p)**2 / (2 * np.sin(p / 2)**2), cut, np.pi,
                points=[3 * cut, 10 * cut, 0.3], limit=400)[0]
forward_growth = unweighted(1e-3) / unweighted(1e-2)
assert abs(forward_growth - 10) < 0.5

# ---------- strain part of the phase step across the line, incidence along b ----------
# The extra crystal length b adds an opposing phase b k, not included here:
# at g = 1 the full step is about -0.25 b k.
def path_strain(height):
    return quad(lambda s: dilatation(s, height), -np.inf, 0)[0] \
        + quad(lambda s: dilatation(s, height), 0, np.inf)[0]
step = path_strain(-1.0) - path_strain(1.0)
assert abs(step - kap) < 1e-6
assert abs(path_strain(3.0) - path_strain(1.0)) < 1e-6

# ---------- averages over polar angle, weight = in-plane velocity squared ----------
mu, mu_w = np.polynomial.legendre.leggauss(60)
polars = np.arccos(mu)
def power_at(polar):
    return lambda phi: 2 * kap**2 / (4 * np.sin(polar)**2 * np.sin(phi / 2)**2)
rates = np.array([born_rate(1.0, t, power_at(t)) for t in polars]) / kap**2
sin2 = 1 - mu**2
mean_factor = np.sum(mu_w * sin2 * rates) / np.sum(mu_w * sin2)
alone_factor = np.sum(mu_w * sin2) / np.sum(mu_w * sin2 / rates)
assert abs(mean_factor - 7 / 40) < 1e-10
life = quad(lambda m: (1 - m*m)**2 / (m**4 + (1 - m*m)**2 / 2), -1, 1)[0]
assert abs(alone_factor - 1 / (3 * life)) < 1e-8
# Inertia disturbance: same amplitude, vertex equal to one at all angles.
phi_mid = (np.arange(64) + 0.5) * 2 * np.pi / 64
inertia_rates = np.array([np.mean([power_at(t)(p) * (1 - np.cos(p)) for p in phi_mid]) / 4
                          for t in polars]) / kap**2
inertia_factor = np.sum(mu_w * sin2 * inertia_rates) / np.sum(mu_w * sin2)
assert abs(inertia_factor - 3 / 8) < 1e-10

# ---------- hollow core: free-surface cylinder, cubic in frequency ----------
def hollow_width(k, radius):
    m = np.arange(-6, 7)
    return transport_width(k, -jvp(m, k * radius) / h1vp(m, k * radius), m)
core_power = np.log2(hollow_width(0.02, 1.0) / hollow_width(0.01, 1.0))
assert abs(core_power - 3) < 0.02
assert abs(hollow_width(0.01, 1.0) / (5 * np.pi**2 / 4 * 0.01**3) - 1) < 0.02

# ---------- example: heavily dislocated gallium nitride film, rough inputs ----------
density, burgers, gamma, speed = 1e15, 0.32e-9, 1.0, 5.0e3
freq, thickness, debye = 0.5e12, 1e-6, 600.0
omega = 2 * np.pi * freq
k = omega / speed
scale = density * burgers**2 * gamma**2 * kap**2 * omega
normal_rate, mean_rate = scale / 8, scale * mean_factor
boundary = speed / thickness
mass_ga, mass_n = 69.7, 14.0
mass = (mass_ga + mass_n) / 2 * const.atomic_mass
def umklapp(temp):
    return (const.hbar * gamma**2 * omega**2 * temp / (mass * speed**2 * debye)
            * np.exp(-debye / (3 * temp)))
share69 = 0.60
variance = share69 * (1 - share69) * (2 / mass_ga)**2
disorder = 0.5 * (mass_ga / ((mass_ga + mass_n) / 2))**2 * variance
atom_volume = 0.0114e-27
isotope = atom_volume * disorder * omega**4 / (4 * np.pi * speed**3)
core_radius = burgers / 2
core_rate = density * speed * hollow_width(k, core_radius)
cross_k = burgers * gamma * kap / (np.sqrt(10) * np.pi * core_radius**2)
exx, eyy = grad[0][0](cr, sr), grad[1][1](cr, sr)
exy = (grad[0][1](cr, sr) + grad[1][0](cr, sr)) / 2
trace = exx + eyy
deviator2 = exx**2 + eyy**2 + 2 * exy**2 - trace**2 / 3
shear_ratio = np.sqrt(np.mean(deviator2) / np.mean(trace**2))
spacing = density**-0.5
cut = 2 * np.arcsin(1 / (2 * k * spacing))
screened = quad(lambda p: np.cos(p)**2 / np.pi, -cut, cut)[0]
born = gamma * kap * burgers * k
born_loss = 1 - (np.sin(born / 2) / (born / 2))**2
freq_room = const.k * 300 / const.h
born_room = born * freq_room / freq
dispersion = 1 - np.cos(k * burgers / 2)

print("TESTS (units c = b = gamma = 1)")
print(f"Poisson ratio {nu:.2f}, kappa {kap:.4f}")
print(f"Burgers closure x, y: {closure[0]:.6f}, {abs(closure[1]):.6f}")
print(f"cylinder, Born vs exact, max rel. error {cyl_error:.1e}")
print(f"rate/N, k=1, 90 deg: numeric {numeric[0]:.5f}")
print(f"  closed form {closed_rate(1.0, np.pi/2):.5f}")
print(f"rate/N, k=2.5, angle 0.95 rad: numeric {numeric[1]:.5f}")
print(f"  closed form {closed_rate(2.5, 0.95):.5f}")
print(f"one Burgers axis, ratio at 0 and 1 rad: {single[0]:.4f}, {single[1]:.4f}")
print(f"total rate growth, cutoff angle 0.01 to 0.001: {forward_growth:.2f}")
print(f"strain part of phase step / (gamma b k): {step:.4f}")
print(f"mean-rate factor {mean_factor:.4f}")
print(f"dislocations-alone factor {alone_factor:.4f}")
print(f"mean-rate factor, inertia disturbance {inertia_factor:.4f}")
print(f"hollow-core frequency exponent {core_power:.3f}")
print("EXAMPLE: gallium nitride film, rough inputs")
print(f"dislocation density {density*1e-4:.1e} cm^-2")
print(f"Burgers length {burgers*1e9:.2f} nm, Grueneisen {gamma:.1f}")
print(f"sound speed {speed/1e3:.1f} km/s, thickness {thickness*1e6:.1f} um")
print(f"phonon frequency {freq/1e12:.2f} THz, omega {omega:.3e} rad/s")
print(f"wavenumber {k*1e-9:.3f} nm^-1")
print(f"N b^2 = {density*burgers**2:.3e}")
print(f"rate at normal incidence {normal_rate:.3e} s^-1")
print(f"mean in-plane rate {mean_rate:.3e} s^-1")
print(f"speed / mean rate {speed/mean_rate*1e6:.1f} um")
print(f"boundary rate c/thickness {boundary:.2e} s^-1")
print(f"mean rate / boundary rate {mean_rate/boundary:.2e}")
print(f"density for equal rates {density*boundary/mean_rate*1e-4:.2e} cm^-2")
print("NEGLECTED EFFECTS (extra-length phase b k also neglected, not sized here)")
print(f"Debye temperature, rough {debye:.0f} K")
print(f"umklapp rate at 10 K {umklapp(10.0):.1e} s^-1")
print(f"umklapp rate at 300 K {umklapp(300.0):.1e} s^-1")
print(f"isotope disorder {disorder:.2e}, rate {isotope:.1e} s^-1")
print(f"hollow core radius {core_radius*1e9:.2f} nm, rate {core_rate:.2e} s^-1")
print(f"normal incidence, small ka: core equals strain near {cross_k*speed/(2*np.pi)*1e-12:.2f} THz")
print(f"rms deviatoric strain / rms dilatation {shear_ratio:.2f}")
print(f"line spacing {spacing*1e9:.1f} nm")
print(f"normal-incidence rate share from q < 1/spacing {100*screened:.1f} %")
print(f"Born strain phase step {born:.3f} rad")
print(f"small-angle Born excess {100*born_loss:.2f} %")
print(f"chain-model slowing by dispersion {100*dispersion:.2f} %")
print(f"hf/kT at 10 K {const.h*freq/(const.k*10):.2f}")
print(f"kT/h at 300 K {freq_room*1e-12:.2f} THz")
print(f"Born strain phase step there {born_room:.2f} rad")
print("OK")
```

Output:

```
TESTS (units c = b = gamma = 1)
Poisson ratio 0.20, kappa 0.7500
Burgers closure x, y: 1.000000, 0.000000
cylinder, Born vs exact, max rel. error 1.3e-03
rate/N, k=1, 90 deg: numeric 0.07022
  closed form 0.07031
rate/N, k=2.5, angle 0.95 rad: numeric 0.17691
  closed form 0.17714
one Burgers axis, ratio at 0 and 1 rad: 0.0703, -0.0293
total rate growth, cutoff angle 0.01 to 0.001: 10.14
strain part of phase step / (gamma b k): 0.7500
mean-rate factor 0.1750
dislocations-alone factor 0.1311
mean-rate factor, inertia disturbance 0.3750
hollow-core frequency exponent 3.000
EXAMPLE: gallium nitride film, rough inputs
dislocation density 1.0e+11 cm^-2
Burgers length 0.32 nm, Grueneisen 1.0
sound speed 5.0 km/s, thickness 1.0 um
phonon frequency 0.50 THz, omega 3.142e+12 rad/s
wavenumber 0.628 nm^-1
N b^2 = 1.024e-04
rate at normal incidence 2.262e+07 s^-1
mean in-plane rate 3.167e+07 s^-1
speed / mean rate 157.9 um
boundary rate c/thickness 5.00e+09 s^-1
mean rate / boundary rate 6.33e-03
density for equal rates 1.58e+13 cm^-2
NEGLECTED EFFECTS (extra-length phase b k also neglected, not sized here)
Debye temperature, rough 600 K
umklapp rate at 10 K 2.1e-02 s^-1
umklapp rate at 300 K 1.5e+08 s^-1
isotope disorder 2.74e-04, rate 1.9e+05 s^-1
hollow core radius 0.16 nm, rate 9.97e+06 s^-1
normal incidence, small ka: core equals strain near 0.75 THz
rms deviatoric strain / rms dilatation 1.25
line spacing 31.6 nm
normal-incidence rate share from q < 1/spacing 3.2 %
Born strain phase step 0.151 rad
small-angle Born excess 0.19 %
chain-model slowing by dispersion 0.50 %
hf/kT at 10 K 2.40
kT/h at 300 K 6.25 THz
Born strain phase step there 1.89 rad
OK
```
